**Heavy-hole exciton spin Hamiltonian in a Faraday field**

**Result**

One electron and one heavy hole occupy a quantum dot of symmetry C2v. The magnetic field B and the detected light are along the twofold axis z. To first order in B, the spin Hamiltonian is

H = −(δ0/2) τzσz + ((δ1 + δ2)/4) τxσx + ((δ1 − δ2)/4) τyσy + (μB B/2)(g_e σz + g_h τz).

Here σ and τ are the Pauli matrices of the electron and of the hole. Energies are counted from the pair energy without exchange and Zeeman terms. With

g_b = g_h − g_e, g_d = g_h + g_e,
Ω_b = √(δ1² + (g_b μB B)²), Ω_d = √(δ2² + (g_d μB B)²),

the four levels are

bright pair: E = δ0/2 ± Ω_b/2
dark pair: E = −δ0/2 ± Ω_d/2.

For Ω_b > 0 the bright lines have the degrees of circular and linear polarisation

C = ± g_b μB B/Ω_b, L = ± δ1/Ω_b,

with the upper sign for the upper line. If δ1 and g_b are nonzero, both lines are linearly polarised at B = 0 and approach circular polarisation of opposite handedness as |B| grows without bound.

**Premises and conventions**

1. The symmetry elements are the rotation C2 by π about z and the mirror planes xz and yz. Both particles have envelopes that are invariant under these operations.

2. The electron has spin states ↑, ↓ with sz = ±1/2. The hole has states ⇑, ⇓ with Jz = ±3/2, where J is the angular momentum of the hole. All other levels, light-hole levels included, are left out.

3. B is the signed z component of the field. Terms of order B² and higher are left out. The g factors are defined by E(↑) − E(↓) = g_e μB B and E(⇑) − E(⇓) = g_h μB B for the separate particles.

4. The pair states are named by their total angular momentum along z: |+1⟩ = |⇑↓⟩, |−1⟩ = |⇓↑⟩, |+2⟩ = |⇑↑⟩, |−2⟩ = |⇓↓⟩.

5. Light is emitted by electric-dipole recombination to the empty dot, whose state is invariant under the group. The angular-momentum selection rule of the band-edge functions applies: |±1⟩ emit along +z with the circular polarisations e± = (x ± iy)/√2 (time factor exp(−iωt)), and |±2⟩ do not emit.

**Proof**

*Step 1: action of the symmetries.* A rotation by π about z acts on the hole doublet as exp(−iπJz) = iτz and on the electron as exp(−iπσz/2) = −iσz. It therefore preserves τz and σz and reverses the x and y components.

The mirror yz is a rotation by π about x combined with inversion. On the hole doublet exp(−iπJx) = iτx, and on the electron exp(−iπσx/2) = −iσx. Inversion contributes a sign to each set of band-edge functions, which cancels when an operator is transformed. The mirror yz thus preserves τx and σx and reverses the y and z components. The mirror xz is the product of the two operations up to a phase, so it preserves the y components and reverses the x and z components.

Being an axial vector along z, the field is preserved by C2 and reversed by both mirrors. Time reversal reverses τ, σ and B.

*Step 2: allowed terms.* Every Hermitian operator on the four pair states is a real combination of 1, τi, σj and τiσj. At B = 0, time reversal excludes the single τi and σj. Among the nine products τiσj, C2 excludes those with exactly one index z. The mirror yz then excludes τxσy and τyσx. What remains, apart from a constant, is τxσx, τyσy and τzσz.

In first order in B, time reversal requires a factor that is itself odd, hence a single τi or σj. C2 excludes the x and y components, while Bτz and Bσz are invariant under all operations. Their coefficients are μB g_h/2 and μB g_e/2 by premise 3.

The three exchange coefficients are free real numbers. Naming them −δ0/2, (δ1 + δ2)/4 and (δ1 − δ2)/4 is a one-to-one change of parameters and gives the stated H.

*Step 3: two blocks.* The product τzσz equals −1 on |±1⟩ and +1 on |±2⟩, so the exchange energies on the diagonal are δ0/2 and −δ0/2.

The operators τxσx and τyσy flip both spins. They connect |+1⟩ with |−1⟩ and |+2⟩ with |−2⟩. Their matrix elements are

⟨+1|τxσx|−1⟩ = 1, ⟨+1|τyσy|−1⟩ = (−i)(i) = 1,
⟨+2|τxσx|−2⟩ = 1, ⟨+2|τyσy|−2⟩ = (−i)(−i) = −1.

The couplings are therefore

bright: (δ1 + δ2)/4 + (δ1 − δ2)/4 = δ1/2
dark: (δ1 + δ2)/4 − (δ1 − δ2)/4 = δ2/2.

The Zeeman energies are ±(g_h − g_e)μB B/2 for |±1⟩ and ±(g_h + g_e)μB B/2 for |±2⟩. In the orders (|+1⟩, |−1⟩) and (|+2⟩, |−2⟩), with matrix rows separated by semicolons, the blocks are

H_b = δ0/2 + K_b, K_b = ½ [g_b μB B, δ1; δ1, −g_b μB B]
H_d = −δ0/2 + K_d, K_d = ½ [g_d μB B, δ2; δ2, −g_d μB B].

No element joins the two blocks.

*Step 4: energies.* Squaring gives K_b² = Ω_b²/4 and K_d² = Ω_d²/4, each times the unit matrix. Both K matrices have zero trace, so their eigenvalues are ±Ω_b/2 and ±Ω_d/2. Adding the diagonal exchange energies gives the four stated levels.

*Step 5: phase of the optical amplitudes.* The mirror yz acts on the bright states as τxσx up to a phase, and so exchanges |+1⟩ and |−1⟩. Their dipole amplitudes have equal moduli, and |+1⟩ + |−1⟩ and |+1⟩ − |−1⟩ have opposite mirror parity. One of these two states emits along x and the other along y. The sum has an amplitude proportional to e+ + ηe−, which points along x for η = 1 and along y for η = −1.

If η = −1, replace |⇓⟩ by −|⇓⟩. This reverses τx and τy, and with them the signs of δ1 and δ2, but leaves the form of H unchanged. The choice η = 1 can therefore be made. At B = 0 the x-polarised line then lies at δ0/2 + δ1/2 and the y-polarised line at δ0/2 − δ1/2.

*Step 6: polarisation.* For Ω_b > 0 define θ by

cos θ = g_b μB B/Ω_b, sin θ = δ1/Ω_b.

The upper bright state is

|u⟩ = cos(θ/2)|+1⟩ + sin(θ/2)|−1⟩,

because the components of K_b|u⟩ are

(Ω_b/2)[cos θ cos(θ/2) + sin θ sin(θ/2)] = (Ω_b/2) cos(θ/2)
(Ω_b/2)[sin θ cos(θ/2) − cos θ sin(θ/2)] = (Ω_b/2) sin(θ/2).

The lower state is the orthogonal one, −sin(θ/2)|+1⟩ + cos(θ/2)|−1⟩.

A state with real coefficients c+ and c− emits the field amplitude c+e+ + c−e−, up to a common factor. Its components are

Ex = (c+ + c−)/√2, Ey = i(c+ − c−)/√2.

With normalised coefficients, the difference of the intensities behind analysers for e+ and e−, divided by their sum, is C = c+² − c−². The corresponding quantity for x and y is L = |Ex|² − |Ey|² = 2c+c−. The upper state gives C = cos θ and L = sin θ, and the lower state gives C = −cos θ and L = −sin θ. These are the stated degrees, and C² + L² = 1 for each line.

For δ1 ≠ 0 and g_b ≠ 0, B = 0 gives C = 0 and |L| = 1, while |B| → ∞ gives |C| → 1 and L → 0. The two degrees have equal magnitude at |B| = B*, where

B* = |δ1|/(|g_b| μB). ∎

**Numerical illustration: a model CdTe/ZnTe dot**

The dot is a model system with the assumed exchange parameters δ0 = 1 meV, δ1 = 0.2 meV and δ2 = 0.05 meV, and the assumed g factors g_e = −0.5 and g_h = 1.5. The field is B = 2 T.

The pair g factors are g_b = 2.00 and g_d = 1.00. The Zeeman splittings without exchange are

g_b μB B = 0.232 meV, g_d μB B = 0.116 meV.

Including exchange, the splittings become

Ω_b = 0.306 meV, Ω_d = 0.126 meV.

The levels, counted from the pair energy without exchange and Zeeman terms, are

upper bright: 0.653 meV
lower bright: 0.347 meV
upper dark: −0.437 meV
lower dark: −0.563 meV.

The upper bright line has C = 0.757 and L = 0.654; the lower bright line has the opposite signs. The field of equal degrees is B* = 1.73 T. The applied field exceeds it, so the circular degree of the model dot's bright lines is larger in magnitude than the linear degree.